# Finite-Volume Heat Flow in Copper-Oxide Stacks with Harmonic Face Conductivities: verification in Python

```python
"""Finite-volume heat conduction in copper-oxide stacks.

Result under test: with two half-cells in series at each face (harmonic mean),
the 1D layered flux is exact on any grid whose faces contain the interfaces.
Between equal cells the arithmetic mean loses h (k1-k2)^2 / (2 k1 k2 (k1+k2)) of resistance at each
interface. With a uniform source q the unknown is T_centre + q h^2 / (8 k).

Symbols: k conductivity W/(m K), h cell width m, q source W/m^3, temperatures
are rises above the sink in K, depth runs from the hot top face to the sink.
The last array axis is depth. SI units inside; printed units are in the labels.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

NM = 1e-9
K_CU, K_OX = 350.0, 1.4          # rough values
RISE = 5.0
THICK = np.array([800, 600, 400, 400, 200, 600]) * NM
K_LAYER = np.array([K_CU, K_OX, K_CU, K_OX, K_CU, K_OX])
BOUNDS = np.concatenate(([0.0], np.cumsum(THICK)))
TO_WCM2 = 1e-4                   # W/m^2 to W/cm^2
TO_MM2 = 1e6                     # m^2 K/W to mm^2 K/W


def face_resistance(h_a, k_a, h_b, k_b, rule, contact):
    """Centre-to-centre resistance times area."""
    if rule == "harmonic":
        r = h_a / (2 * k_a) + h_b / (2 * k_b)
    else:                        # conductivity interpolated linearly to the face
        k_face = (k_a * h_b + k_b * h_a) / (h_a + h_b)
        r = (h_a + h_b) / (2 * k_face)
    return r + contact * (k_a != k_b)


def solve_heat(k, hx, hy, hz, source=0.0, rule="harmonic", contact=0.0, hot=1.0):
    """Return cell temperatures, mean flux in at the top, mean flux out at the sink."""
    width = [hx.reshape(-1, 1, 1), hy.reshape(1, -1, 1), hz.reshape(1, 1, -1)]
    volume = width[0] * width[1] * width[2]
    number = np.arange(k.size).reshape(k.shape)
    diagonal = np.zeros(k.size)
    rows, cols, vals = [], [], []
    for axis in range(3):
        h = np.broadcast_to(width[axis], k.shape)
        area = volume / width[axis]
        a, b = [slice(None)] * 3, [slice(None)] * 3
        a[axis], b[axis] = slice(0, -1), slice(1, None)
        a, b = tuple(a), tuple(b)
        r = face_resistance(h[a], k[a], h[b], k[b], rule, contact)
        g = (area[a] / r).ravel()
        i, j = number[a].ravel(), number[b].ravel()
        diagonal[i] += g
        diagonal[j] += g
        rows += [i, j]
        cols += [j, i]
        vals += [-g, -g]
    plate = volume[:, :, 0] / hz[0]
    g_top = hot * plate * 2 * k[:, :, 0] / hz[0]
    g_sink = plate * 2 * k[:, :, -1] / hz[-1]
    top, sink = number[:, :, 0].ravel(), number[:, :, -1].ravel()
    diagonal[top] += g_top.ravel()
    diagonal[sink] += g_sink.ravel()
    rhs = (source * volume).ravel()
    rhs[top] += g_top.ravel() * RISE
    every = number.ravel()
    matrix = coo_matrix(
        (np.concatenate(vals + [diagonal]),
         (np.concatenate(rows + [every]), np.concatenate(cols + [every]))),
        shape=(k.size, k.size)).tocsc()
    t = spsolve(matrix, rhs, permc_spec="MMD_AT_PLUS_A").reshape(k.shape)
    flux_in = np.sum(g_top * (RISE - t[:, :, 0])) / plate.sum()
    flux_out = np.sum(g_sink * t[:, :, -1]) / plate.sum()
    return t, flux_in, flux_out


def solve_stack(k, h, **options):
    one = np.ones(1)
    t, flux_in, flux_out = solve_heat(k.reshape(1, 1, -1), one, one, h, **options)
    return t.ravel(), flux_in, flux_out


def march(flux_top, sources, contact, depths):
    """Integrate dT/dx = -F/k, dF/dx = q through the layers from the top."""
    state, temps = [RISE, flux_top], []
    for n, (d, k, q) in enumerate(zip(THICK, K_LAYER, sources)):
        inside = depths[(depths > BOUNDS[n]) & (depths < BOUNDS[n + 1])]
        marks = np.append((inside - BOUNDS[n]) / d, 1.0)
        sol = solve_ivp(lambda s, y: [-y[1] * d / k, q * d], (0.0, 1.0), state,
                        t_eval=marks, rtol=1e-10, atol=1e-10)
        temps.extend(sol.y[0, :-1])
        state = [sol.y[0, -1], sol.y[1, -1]]
        if n < len(THICK) - 1:
            state[0] -= contact * state[1]
    return state[0], state[1], np.array(temps)


def exact_stack(depths, sources=np.zeros(6), contact=0.0):
    """Shoot for zero rise at the sink; the end temperature is linear in the flux."""
    end_0 = march(0.0, sources, contact, depths)[0]
    end_1 = march(1e6, sources, contact, depths)[0]
    flux_top = 1e6 * end_0 / (end_0 - end_1)
    _, flux_sink, temps = march(flux_top, sources, contact, depths)
    return temps, flux_top, flux_sink


def uniform_cells(h):
    counts = np.rint(THICK / h).astype(int)
    layer = np.repeat(np.arange(6), counts)
    return K_LAYER[layer], np.full(layer.size, h), layer


def centres(h):
    return np.cumsum(h) - h / 2


def close(a, b, tol=1e-8):
    return np.allclose(a, b, rtol=tol, atol=tol)


# Exactness without sources: one cell per layer, equal cells, random cells
resistance = np.sum(THICK / K_LAYER)
rng = np.random.default_rng(4)
k200, h200, layer200 = uniform_cells(200 * NM)
parts, part_layer = [], []
for n, d in enumerate(THICK):
    w = rng.uniform(0.2, 1.0, rng.integers(1, 5))
    parts.extend(d * w / w.sum())
    part_layer.extend([n] * w.size)
h_rand, layer_rand = np.array(parts), np.array(part_layer)
for k, h in ((K_LAYER, THICK), (k200, h200), (K_LAYER[layer_rand], h_rand)):
    t, f_in, f_out = solve_stack(k, h)
    t_ref, ref_in, ref_out = exact_stack(centres(h))
    assert close(t, t_ref) and close(f_in, ref_in) and close(f_out, ref_out)
    assert close(ref_out, RISE / resistance)
flux_exact = ref_out

# Sources in every layer, and contact resistance
sources = rng.uniform(0.2, 1.0, 6) * 1e13
for k, h, lay in ((k200, h200, layer200), (K_LAYER[layer_rand], h_rand, layer_rand)):
    for contact in (0.0, 3e-8):
        q = sources[lay]
        t, f_in, f_out = solve_stack(k, h, source=q, contact=contact)
        t_ref, ref_in, ref_out = exact_stack(centres(h), sources, contact)
        assert close(t - t_ref, q * h**2 / (8 * k), 1e-7)
        assert np.max(np.abs(t - t_ref)) > 1e-3
        assert close(f_in, ref_in, 1e-7) and close(f_out, ref_out, 1e-7)

# Arithmetic mean: lost resistance and first-order error
loss_per_h = (K_CU - K_OX)**2 / (2 * K_CU * K_OX * (K_CU + K_OX))
grid_rows = []
for h_nm in (200, 100, 50, 25, 10, 5):
    k, h, _ = uniform_cells(h_nm * NM)
    f_h = solve_stack(k, h)[2]
    f_a = solve_stack(k, h, rule="arithmetic")[2]
    assert close(f_h, flux_exact, 1e-7)
    assert close((resistance - RISE / f_a) / (5 * h_nm * NM * loss_per_h), 1.0, 1e-5)
    grid_rows.append((h_nm, k.size, f_h, f_a, 100 * (f_a / flux_exact - 1)))
assert grid_rows[0][4] > 10 and grid_rows[4][4] > 1 > grid_rows[5][4]
h_one_percent = 0.01 * resistance / (1.01 * 5 * loss_per_h)
t_one, _, f_one = solve_stack(K_LAYER, THICK)
t_one_a, _, f_one_a = solve_stack(K_LAYER, THICK, rule="arithmetic")

# Interfaces inside cells: series-averaged or centre-sampled conductivity
edges = np.linspace(0.0, BOUNDS[-1], 8)
h7 = np.diff(edges)
cumulative = np.concatenate(([0.0], np.cumsum(THICK / K_LAYER)))
k_series = h7 / np.diff(np.interp(edges, BOUNDS, cumulative))
k_sample = K_LAYER[np.searchsorted(BOUNDS, centres(h7)) - 1]
t7, _, f7_series = solve_stack(k_series, h7)
f7_sample = solve_stack(k_sample, h7)[2]
t7_error = t7 - exact_stack(centres(h7))[0]
assert close(f7_series, flux_exact) and abs(f7_sample / flux_exact - 1) > 0.05
assert close(t7_error[[0, -1]], 0.0) and np.max(np.abs(t7_error)) > 0.05

# Joule heat in the middle copper layer
current_density, resistivity = 1e10, 2.2e-8      # A/m^2, ohm m (rough)
joule = np.zeros(6)
joule[2] = resistivity * current_density**2
_, j_in, j_out = solve_stack(k200, h200, source=joule[layer200])
_, ja_in, ja_out = solve_stack(k200, h200, source=joule[layer200], rule="arithmetic")
_, jr_in, jr_out = exact_stack(centres(h200), joule)
assert close(j_in, jr_in, 1e-7) and close(j_out, jr_out, 1e-7)

# Flow along uniform columns: parallel sum
k_cols = np.broadcast_to(np.array([K_CU, K_OX, K_OX]).reshape(3, 1, 1), (3, 1, 4))
f_cols = solve_heat(k_cols, np.full(3, 1e-7), np.ones(1), np.full(4, 1e-7))[2]
assert close(f_cols, (K_CU + 2 * K_OX) / 3 * RISE / 4e-7)


def patterned(h_side, h_depth, kind):
    """Quarter (via) or half (line) of a 2000 nm period; returns flux and bounds."""
    k_z, hz, _ = uniform_cells(h_depth)
    hx = np.full(int(round(1000 * NM / h_side)), h_side)
    hy = hx if kind == "via" else np.array([1000 * NM])
    k = np.tile(k_z, (hx.size, hy.size, 1))
    x = centres(hx).reshape(-1, 1, 1)
    y = centres(hy).reshape(1, -1, 1)
    z = centres(hz).reshape(1, 1, -1)
    if kind == "via":
        change = (x < 100 * NM) & (y < 100 * NM) & (z < BOUNDS[4]) & (k == K_OX)
        k[change] = K_CU
    else:
        change = (x > 500 * NM) & (y > 0) & (z > BOUNDS[2]) & (k == K_CU)
        k[change] = K_OX
    flux = solve_heat(k, hx, hy, hz)[2]
    low = np.mean(RISE / np.sum(hz / k, axis=2))
    high = RISE / np.sum(hz / k.mean(axis=(0, 1)))
    assert low < flux < high
    return flux, low, high


via_coarse = patterned(100 * NM, 200 * NM, "via")[0]
via_fine, via_low, via_high = patterned(50 * NM, 100 * NM, "via")
line_flux, line_low, line_high = patterned(50 * NM, 100 * NM, "line")
assert abs(via_fine / via_coarse - 1) < 0.05     # edge singularities, coarse grid

# Sideways spreading from a long hot strip; half of it is modelled
um = 1e-6
half_strip = 50 * um
hx = np.repeat(np.array([5, 1, 0.2, 1, 5]) * um, [8, 8, 20, 28, 24])
hot = (centres(hx) < half_strip).astype(float).reshape(-1, 1)
k_strip = np.tile(k200, (hx.size, 1, 1))
f_strip = solve_heat(k_strip, hx, np.ones(1), h200, hot=hot)[2]
added_width = f_strip * hx.sum() / flux_exact - half_strip
profile = exact_stack(centres(h200))[0] / RISE
fin_upper = np.sqrt(resistance * np.sum(k200 * h200 * profile**2))
fin_top = np.sqrt(resistance * K_CU * THICK[0])
assert 0.95 * fin_top < added_width < fin_upper

# Smaller neglected effects, rough parameters
contact_rough, oxide_slope, warmer, k_cu_thin = 1e-8, 1e-3, 60.0, 250.0
f_contact = solve_stack(k200, h200, contact=contact_rough)[2]
k_warm = np.where(k200 == K_OX, K_OX * (1 + oxide_slope * warmer), k200)
f_warm = solve_stack(k_warm, h200)[2]
f_thin = solve_stack(np.where(k200 == K_CU, k_cu_thin, k200), h200)[2]


def percent(flux):
    return 100 * (flux / flux_exact - 1)


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("layers top to sink (nm):", row(THICK / NM, 0))
print(f"k copper, k oxide (W/(m K)): {K_CU:.0f}, {K_OX:.1f}; total drop {RISE:.1f} K")
print("layer resistances (mm2 K/W):", row(THICK / K_LAYER * TO_MM2, 5))
print(f"total resistance (mm2 K/W): {resistance * TO_MM2:.5f}")
print(f"exact flux by shooting (W/cm2): {flux_exact * TO_WCM2:.2f}")
r_h = face_resistance(200 * NM, K_CU, 200 * NM, K_OX, "harmonic", 0.0)
r_a = face_resistance(200 * NM, K_CU, 200 * NM, K_OX, "arithmetic", 0.0)
print(f"face k harmonic, arithmetic (W/(m K)): {200*NM/r_h:.3f}, {200*NM/r_a:.1f}")
print(f"link resistance at 200 nm, harmonic (mm2 K/W): {r_h * TO_MM2:.5f}")
print(f"link resistance at 200 nm, arithmetic (mm2 K/W): {r_a * TO_MM2:.5f}")
print(f"loss per interface at 200 nm (mm2 K/W): {200*NM*loss_per_h*TO_MM2:.5f}")
print("one cell per layer:")
print(f"  flux harmonic, arithmetic (W/cm2): {f_one*TO_WCM2:.2f}, {f_one_a*TO_WCM2:.2f}")
print("  centre rises exact (K):     ", row(exact_stack(centres(THICK))[0]))
print("  centre rises harmonic (K):  ", row(t_one))
print("  centre rises arithmetic (K):", row(t_one_a))
print("h (nm), cells, harmonic, arithmetic (W/cm2), arithmetic error (%):")
for h_nm, cells, f_h, f_a, err in grid_rows:
    print(f"  {h_nm:4d} {cells:4d} {f_h*TO_WCM2:8.2f} {f_a*TO_WCM2:8.2f} {err:7.2f}")
print(f"h for 1% arithmetic error (nm): {h_one_percent / NM:.2f}")
print(f"misaligned grid, 7 cells of (nm): {h7[0] / NM:.1f}")
print(f"  flux, series-averaged cells (W/cm2): {f7_series * TO_WCM2:.2f}")
print(f"  flux, centre-sampled cells (W/cm2): {f7_sample * TO_WCM2:.2f}")
print(f"  largest centre error, series-averaged (K): {np.max(np.abs(t7_error)):.3f}")
print(f"Joule case: current density (MA/cm2): {current_density * 1e-10:.1f}")
print(f"  resistivity (microohm cm): {resistivity * 1e8:.1f}")
print(f"  heat made in layer (W/cm2): {joule[2] * THICK[2] * TO_WCM2:.2f}")
print(f"  exact flux in, out (W/cm2): {jr_in*TO_WCM2:.2f}, {jr_out*TO_WCM2:.2f}")
print(f"  harmonic flux in, out (W/cm2): {j_in*TO_WCM2:.2f}, {j_out*TO_WCM2:.2f}")
print(f"  arithmetic flux in, out (W/cm2): {ja_in*TO_WCM2:.2f}, {ja_out*TO_WCM2:.2f}")
print("neglected effects, flux and change from the 1D value:")
print(f"  vias, coarse grid: {via_coarse*TO_WCM2:.1f} W/cm2, {percent(via_coarse):+.1f}%")
print(f"  vias, finer grid, not converged: {via_fine*TO_WCM2:.1f} W/cm2, {percent(via_fine):+.1f}%")
print(f"  via bounds (W/cm2): {via_low*TO_WCM2:.1f}, {via_high*TO_WCM2:.1f}")
print(f"  half-density lines, coarse grid: {line_flux*TO_WCM2:.1f} W/cm2, {percent(line_flux):+.1f}%")
print(f"  line bounds (W/cm2): {line_low*TO_WCM2:.1f}, {line_high*TO_WCM2:.1f}")
print(f"  strip half-width, added width (um): {half_strip/um:.0f}, {added_width/um:.2f}")
print(f"  fin estimates top copper, all (um): {fin_top/um:.2f}, {fin_upper/um:.2f}")
print(f"  strip heat above 1D value: {100 * added_width / half_strip:+.1f}%")
print(f"  contact {contact_rough*TO_MM2:.2f} mm2 K/W each: {percent(f_contact):+.2f}%")
print(f"  oxide {warmer:.0f} K warmer, {100*oxide_slope:.1f}%/K: {percent(f_warm):+.2f}%")
print(f"  unbroken sheets, copper k down to {k_cu_thin:.0f} W/(m K): {percent(f_thin):+.3f}%")
print("all tests passed")
```

It prints:

```
layers top to sink (nm): 800 600 400 400 200 600
k copper, k oxide (W/(m K)): 350, 1.4; total drop 5.0 K
layer resistances (mm2 K/W): 0.00229 0.42857 0.00114 0.28571 0.00057 0.42857
total resistance (mm2 K/W): 1.14686
exact flux by shooting (W/cm2): 435.97
face k harmonic, arithmetic (W/(m K)): 2.789, 175.7
link resistance at 200 nm, harmonic (mm2 K/W): 0.07171
link resistance at 200 nm, arithmetic (mm2 K/W): 0.00114
loss per interface at 200 nm (mm2 K/W): 0.07058
one cell per layer:
  flux harmonic, arithmetic (W/cm2): 435.97, 2197.54
  centre rises exact (K):      4.9950 4.0558 3.1191 2.4938 1.8697 0.9342
  centre rises harmonic (K):   4.9950 4.0558 3.1191 2.4938 1.8697 0.9342
  centre rises arithmetic (K): 4.9749 4.8729 4.8207 4.7707 4.7425 4.7090
h (nm), cells, harmonic, arithmetic (W/cm2), arithmetic error (%):
   200   15   435.97   629.74   44.44
   100   30   435.97   515.24   18.18
    50   60   435.97   472.31    8.33
    25  120   435.97   453.41    4.00
    10  300   435.97   442.79    1.56
     5  600   435.97   439.35    0.78
h for 1% arithmetic error (nm): 6.44
misaligned grid, 7 cells of (nm): 428.6
  flux, series-averaged cells (W/cm2): 435.97
  flux, centre-sampled cells (W/cm2): 541.56
  largest centre error, series-averaged (K): 0.177
Joule case: current density (MA/cm2): 1.0
  resistivity (microohm cm): 2.2
  heat made in layer (W/cm2): 88.00
  exact flux in, out (W/cm2): 381.08, 469.08
  harmonic flux in, out (W/cm2): 381.08, 469.08
  arithmetic flux in, out (W/cm2): 573.91, 661.91
neglected effects, flux and change from the 1D value:
  vias, coarse grid: 707.8 W/cm2, +62.4%
  vias, finer grid, not converged: 725.0 W/cm2, +66.3%
  via bounds (W/cm2): 443.1, 784.6
  half-density lines, coarse grid: 389.7 W/cm2, -10.6%
  line bounds (W/cm2): 376.8, 435.3
  strip half-width, added width (um): 50, 18.93
  fin estimates top copper, all (um): 17.92, 19.88
  strip heat above 1D value: +37.9%
  contact 0.01 mm2 K/W each: -4.18%
  oxide 60 K warmer, 0.1%/K: +5.98%
  unbroken sheets, copper k down to 250 W/(m K): -0.139%
all tests passed
```
